\section*{Mean release time of a silica tetrahedron with reversible bridge hydrolysis}

\section{Thirty-four cuts to remove four bridges}

A silica tetrahedron is held to its surroundings by four Si--O--Si bridges. Let water cut each bridge at a rate of $100\ \mathrm{s^{-1}}$. If cut bridges stay open, the tetrahedron comes free after 20.8 ms on average. If each open bridge can also close again, at $200\ \mathrm{s^{-1}}$, the mean rises to 122.5 ms, and release takes on average 34 hydrolyses, of which 30 are undone by condensation. A re-formation rate only twice the cutting rate thus lengthens the release almost sixfold.

The reaction at each bridge is
\begin{equation}
\mathrm{Si{-}O{-}Si}+\mathrm{H_2O}\;\rightleftharpoons\;2\,\mathrm{Si{-}OH},
\end{equation}
with hydrolysis to the right and condensation to the left. Let $n$ be the number of closed bridges. The tetrahedron starts at $n=4$ and is released on first reaching $n=0$. Hydrolysis takes $n$ to $n-1$ at total rate $h_n>0$; condensation takes $n$ to $n+1$ at total rate $c_n$, for $n=1,2,3$. The rates are constant in time and depend on $n$ alone. The four neighbours stay in place, and a released tetrahedron does not return. The last two assumptions are relaxed below.

For equivalent, independent bridges, let $k$ be the hydrolysis rate of one closed bridge and $c$ the condensation rate of one open bridge. With $n$ closed and $4-n$ open bridges,
\begin{equation}
h_n=nk,\qquad c_n=(4-n)c,\qquad r=\frac{c}{k}.
\label{rates}
\end{equation}
These totals are the same whichever bridges are open, so the number $n$ suffices to describe the process. Solving for all 16 patterns of open and closed bridges separately gives 122.50 ms in the example, the same as the result derived next.

\section{First derivation: successive passages}

Let $\tau_n$ be the mean time from arrival at $n$ to the first arrival at $n-1$. Since $n$ changes by one at a time, the path from 4 to 0 must pass 3, 2 and 1, and the mean release time is
\begin{equation}
T=\tau_4+\tau_3+\tau_2+\tau_1 .
\label{sumtau}
\end{equation}
From $n=4$ only hydrolysis is possible, so $\tau_4=1/h_4$.

For $n\le3$, the mean wait for the first event is $1/(h_n+c_n)$. With probability $h_n/(h_n+c_n)$ that event is a hydrolysis and the passage is complete. With probability $c_n/(h_n+c_n)$ it is a condensation. The tetrahedron must then return from $n+1$ to $n$, which takes $\tau_{n+1}$ on average, and begin the passage again. Hence
\begin{equation}
\tau_n=\frac{1}{h_n+c_n}+\frac{c_n}{h_n+c_n}\left(\tau_{n+1}+\tau_n\right).
\end{equation}
Multiplying by $h_n+c_n$ and cancelling $c_n\tau_n$ on both sides gives
\begin{equation}
h_n\tau_n=1+c_n\tau_{n+1}.
\label{taurec}
\end{equation}
The cancellation is allowed because $\tau_n$ is finite: from each of these few states there is a nonzero chance of release within any fixed time.

Repeated substitution gives, for example, $\tau_2=1/h_2+c_2/(h_2h_3)+c_2c_3/(h_2h_3h_4)$. Each further bridge that re-forms adds one factor $c_m/h_m$. Summing over the four passages,
\begin{equation}
T=\sum_{i=1}^{4}\sum_{j=i}^{4}\frac{1}{h_j}\prod_{m=i}^{j-1}\frac{c_m}{h_m},
\label{general}
\end{equation}
where an empty product equals one.

For equivalent bridges, Eq.~(\ref{taurec}) with the rates (\ref{rates}) becomes
\begin{align}
k\tau_4&=\tfrac14,\\
k\tau_3&=\tfrac13+\tfrac r3\,k\tau_4=\tfrac13+\tfrac r{12},\\
k\tau_2&=\tfrac12+r\,k\tau_3=\tfrac12+\tfrac r3+\tfrac{r^2}{12},\\
k\tau_1&=1+3r\,k\tau_2=1+\tfrac{3r}{2}+r^2+\tfrac{r^3}{4}.
\label{tauone}
\end{align}
The constant terms add to $25/12$, the coefficients of $r$ to $23/12$, those of $r^2$ to $13/12$, and that of $r^3$ is $3/12$. Therefore
\begin{equation}
T=\frac{25+23r+13r^2+3r^3}{12k}.
\label{result}
\end{equation}

In the example $r=2$ and $1/k=10$ ms. The passages take $\tau_4=2.5$, $\tau_3=5$, $\tau_2=15$ and $\tau_1=10(1+3+4+2)=100$ ms, which add to 122.5 ms. The last passage is the longest. By Eq.~(\ref{taurec}), $\tau_1=1/h_1+(c_1/h_1)\tau_2=10+6\times15$ ms: 10 ms are spent with one bridge, and 90 ms on an average of six excursions from there to two or more bridges.

\section{Second derivation: balance of crossings}

The same time can be sorted by state instead of by stage. Let $P_n(t)$ be the probability of having $n$ bridges at time $t$ after the start, and let
\begin{equation}
\theta_n=\int_0^\infty P_n(t)\,dt,\qquad T=\theta_1+\theta_2+\theta_3+\theta_4 .
\end{equation}
Here $\theta_n$ is the mean total time spent with $n$ bridges before release. During $dt$ a hydrolysis from $n$ occurs with probability $h_nP_n(t)\,dt$. Integration over time shows that the mean number of such events is $h_n\theta_n$. In the same way, the mean number of condensations from $n$ is $c_n\theta_n$.

Now count crossings between $n$ and $n-1$. Every path starts above this cut and ends below it, so downward crossings exceed upward ones by one. For $n=1$ there is no way back. The balances are
\begin{equation}
h_1\theta_1=1,\qquad h_n\theta_n-c_{n-1}\theta_{n-1}=1\quad(n=2,3,4).
\label{balance}
\end{equation}
This recursion runs upward from one bridge, whereas Eq.~(\ref{taurec}) runs downward from four. With the rates (\ref{rates}),
\begin{align}
k\theta_1&=1,\\
k\theta_2&=\tfrac12\left(1+3r\,k\theta_1\right)=\tfrac12+\tfrac{3r}{2},\\
k\theta_3&=\tfrac13\left(1+2r\,k\theta_2\right)=\tfrac13+\tfrac r3+r^2,\\
k\theta_4&=\tfrac14\left(1+r\,k\theta_3\right)=\tfrac14+\tfrac r{12}+\tfrac{r^2}{12}+\tfrac{r^3}{4}.
\end{align}
The sum is again Eq.~(\ref{result}). For general rates, iterating Eq.~(\ref{balance}) yields the terms of Eq.~(\ref{general}) grouped by $j$, the state in which time is spent. The first derivation groups them by $i$, the passage in progress.

In the example, $\theta_4=27.5$, $\theta_3=50$, $\theta_2=35$ and $\theta_1=10$ ms. The tetrahedron thus holds a single bridge for only 10 ms in total, although its last passage lasts 100 ms. The mean number of re-formations is
\begin{equation}
c_1\theta_1+c_2\theta_2+c_3\theta_3
=600(0.010)+400(0.035)+200(0.050)=30,
\end{equation}
with rates in $\mathrm{s^{-1}}$ and times in s. Four net cuts are needed, which makes 34 hydrolyses. A simulation of 20\,000 random histories gave a mean release time of $122.4\pm0.8$ ms (one standard error) and 30.0 re-formations.

\section{What each derivation assumes}

The first derivation needs the process to lose its memory: after each return to $n$, the remaining passage must again have mean $\tau_n$. It gives the release time from every starting state at once. The balance of crossings gives these times too, if the 1 on the right of Eq.~(\ref{balance}) is replaced by 0 for the cuts that lie above the starting state. A tetrahedron that starts with one bridge open, but with all neighbours present, needs $122.5-2.5=120$ ms.

The second derivation rests on a count that is true of every path, whatever governs the rates, provided that bridges change one at a time and release occurs. Constant rates enter when the mean counts are written as $h_n\theta_n$ and $c_n\theta_n$. If the rates vary in time, Eq.~(\ref{balance}) still holds with effective rates, each defined as a mean number of events divided by the mean time in the state. Those effective rates are weighted by when the state is occupied, and they need not equal plain time averages.

Intermittent pad contact shows the difference. Suppose that hydrolysis occurs only during contacts of 20 $\mu$s repeated every 2 ms, with the bridge rate raised a hundredfold in contact so that its time average stays at $100\ \mathrm{s^{-1}}$. Condensation continues at its constant rate. Starting at the beginning of a contact, the mean release time is 113 ms, 8\% below the constant-rate value. Starting just after a contact adds the 1.98 ms wait for the next one, since nothing can happen to four closed bridges meanwhile, and the result is still below 122.5 ms.

\section{When re-formation controls removal}

One measure of control is the share of the release time that would vanish if condensation were switched off at fixed $k$:
\begin{equation}
F=1-\frac{T(c=0)}{T}
=\frac{23r+13r^2+3r^3}{25+23r+13r^2+3r^3}.
\end{equation}
Re-formation accounts for more than half of $T$ when
\begin{equation}
23r+13r^2+3r^3>25,\qquad\text{that is, } r>0.73 .
\label{criterion}
\end{equation}
Condensation at a single bridge can therefore be slower than hydrolysis and still account for most of the delay. In the example $F=0.83$.

A second measure is the response to small fractional changes. Write $T=p(r)/(12k)$ with $p=25+23r+13r^2+3r^3$. At fixed $k$, $r$ is proportional to $c$, so
\begin{equation}
S=\frac{\partial\ln T}{\partial\ln c}=\frac{r\,p'(r)}{p(r)}
=\frac{r(23+26r+9r^2)}{25+23r+13r^2+3r^3}.
\end{equation}
$S$ is the average of the powers 0, 1, 2 and 3, weighted by the corresponding terms of $p$. Its derivative with respect to $\ln r$ is the variance of the power under these weights, which is positive for $r>0$. Hence $S$ rises steadily from 0 towards 3. It passes 1 at $r=1.13$, where $T$ is locally proportional to $c$.

Changing $k$ at fixed $c$ acts through the prefactor $1/k$ and, oppositely to $c$, through $r$:
\begin{equation}
\frac{\partial\ln T}{\partial\ln k}=-1-S .
\end{equation}
So even where re-formation causes most of the delay, $T$ responds more strongly to hydrolysis than to condensation. In the example $S=1.51$. Halving $c$ at fixed $k$ brings $T$ down to 53.3 ms; doubling $k$ at fixed $c$ brings it to 26.7 ms. Both changes give $r=1$, but the second also doubles the pace of the cuts.

\subsection{The limits of weak and strong re-formation}

For $r\ll1$, $T\simeq(25+23r)/(12k)$: four cuts in sequence with a small correction. For $r\gg1$, the attached states come close to equilibrium between releases. Suppose that each release is immediately followed by a restart at $n=1$. Releases then leave $n$ unchanged, and the attached states have equilibrium weights $\binom4n r^n$. The probability of one bridge is
\begin{equation}
P_1^{\mathrm{eq}}=\frac{4r}{(1+r)^4-1}.
\end{equation}
Releases occur at the long-run rate $kP_1^{\mathrm{eq}}$, and their mean spacing is $\tau_1$. Thus
\begin{equation}
\tau_1=\frac{1}{kP_1^{\mathrm{eq}}}=\frac{(1+r)^4-1}{4rk},
\end{equation}
which on expansion is Eq.~(\ref{tauone}). In the example $P_1^{\mathrm{eq}}=8/80=0.10$, which gives the 100 ms found above.

The total $T$ exceeds $\tau_1$ by less than 10\% of $\tau_1$ once $r>4.2$. The leading power,
\begin{equation}
T\to\frac{c^3}{4k^4}\qquad(r\to\infty),
\end{equation}
is much slower to apply: $T$ comes within 10\% of it only above $r\approx45$. At $r=2$ it gives 20 ms, about one sixth of the true mean.

\subsection{Temperature}

Let $k$ and $c$ follow Arrhenius laws with energies $E_h$ and $E_c$. The logarithm of the release rate $1/T$ changes by $(1+S)\,d\ln k-S\,d\ln c$, so its apparent activation energy is
\begin{equation}
E_{\mathrm{app}}=(1+S)E_h-SE_c=E_h+S(E_h-E_c).
\end{equation}
It tends to $4E_h-3E_c$ for strong re-formation. With chosen values $E_h=0.80$ eV and $E_c=0.70$ eV, and the example's $k$ and $c$ taken at 300 K, $E_{\mathrm{app}}=0.80+1.51(0.10)=0.95$ eV. A rise of 10 K then speeds release by a factor of 3.3. These numbers only illustrate the formula: the chosen barriers imply prefactors of about $3\times10^{15}$ and $1\times10^{14}\ \mathrm{s^{-1}}$, well above the thermal frequency $6\times10^{12}\ \mathrm{s^{-1}}$ at 300 K, and mechanically assisted rates need not follow such laws.

\section{Recapture and missing neighbours}

A detached tetrahedron may reattach before it escapes. Let it escape at rate $s$ and form a first bridge at rate $4c$. The argument behind Eq.~(\ref{taurec}), applied to $n=0$, gives a further passage time $\tau_0$ with $s\tau_0=1+4c\tau_1$. The mean time to escape is
\begin{equation}
T_{\mathrm{esc}}=T+\frac{1+4c\tau_1}{s}.
\end{equation}
This is twice $T$ when $s=(1+4c\tau_1)/T=(1+80)/(0.1225\ \mathrm{s})\approx660\ \mathrm{s^{-1}}$. Slower escape makes re-formation control removal by this second route. Free diffusion over one layer thickness ($d=0.357$ nm, found in the next section), with a rough diffusion constant $D=10^{-9}\ \mathrm{m^2/s}$, gives $s\approx D/d^2\approx8\times10^9\ \mathrm{s^{-1}}$ and a delay of about 10 ns, which is negligible. This counts only a return to the same site. Above a flat surface the tetrahedron spends a time of about $dL/D$ within $d$ of the surface before it crosses a liquid film of thickness $L$; if it can reattach anywhere at rate $4c$, a film of 10 to 50 $\mu$m gives a delay of 0.3 to 1.4 ms, still about 1\% of $T$ or less. Neither estimate covers a tetrahedron trapped under a particle or the pad.

Missing neighbours matter far more than recapture during free diffusion. An open bridge can close again, but a bridge to a tetrahedron that has left cannot. For $N$ remaining neighbours, all bridged at the start, $h_n=nk$ and $c_n=(N-n)c$. With $N=3$, Eq.~(\ref{taurec}) gives $k\tau_3=1/3$, $k\tau_2=1/2+r/6$ and $k\tau_1=1+r+r^2/3$. With $N=2$ it gives $k\tau_2=1/2$ and $k\tau_1=1+r/2$. The sums are
\begin{equation}
T_3=\frac{11+7r+2r^2}{6k},\qquad T_2=\frac{3+r}{2k}.
\end{equation}
In the example these are 55 ms and 25 ms. The threshold for $F=1/2$ moves as well: $7r+2r^2=11$ gives $r=1.18$ for three neighbours, and $r=3$ holds for two. At $r=2$ re-formation therefore causes most of the delay for four or three neighbours, but only 40\% of it for two.

\section{The example beside oxide polishing}

Polishing of silicon dioxide with an alkaline silica slurry removes, roughly, hundreds of nanometres per minute. With a density of $2.20\ \mathrm{g/cm^3}$, the cube root of the volume per $\mathrm{SiO_2}$ unit is $d=0.357$ nm. One such thickness per release time gives
\begin{equation}
\frac dT=\frac{0.357\ \mathrm{nm}}{0.1225\ \mathrm{s}}\times60\ \frac{\mathrm s}{\mathrm{min}}
\approx175\ \mathrm{nm/min}.
\end{equation}
The rates $k$ and $c$ are effective values under the pad, chosen to reach this regime, so the agreement is no evidence for the mechanism. Real polishing plainly breaks the assumption of four fixed neighbours. Silica has two bridges per silicon, because each bridge is shared, so steady removal as single tetrahedra needs on average two net cuts per tetrahedron, and fewer if groups of tetrahedra leave with their internal bridges intact. Many tetrahedra have lost neighbours before their own release, and at the same $k$ and $c$ their release is faster by a factor of 2.2 (three neighbours) or 4.9 (two). Re-formation also matters less for them: at $r=2$ it lengthens the release by a factor of 3.0 for three neighbours and 1.7 for two, against 5.9 for four. Equation~(\ref{result}) describes a fully connected tetrahedron with fixed neighbours. A network that erodes at the same $k$ and $c$ can recede several times faster than $d/T$ and depend much less on $c$, so $d/T$ is not a prediction of the removal rate.

A bridge rate that depends on how many bridges remain can also shift the result strongly. If the last remaining bridge, whichever it is, hydrolyses at half the common rate, Eq.~(\ref{taurec}) doubles $\tau_1$ and leaves the other passages unchanged, so $T$ becomes 222.5 ms. Redeposition of dissolved silica is small under a stated condition: if the liquid is not supersaturated and the pad does not speed attachment, deposition cannot exceed the static dissolution rate that it would balance at saturation. A rough bound of 0.1 nm/min for that rate is 0.06\% of the nominal removal rate. The second condition is not assured for the example, whose $c$ is itself an effective value under the pad: at 2 mM of dissolved monomer, first bridges formed at rate $4c$ would already amount to about 0.9 nm/min, and to proportionally more at higher concentration. The numerical output lists the product $kT$ of hydrolysis rate and release time, with $F$ and $S$, for other values of $r$.

\section*{Computed values}
\begin{verbatim}
hydrolysis rate per bridge k = 100 1/s
condensation rate per open bridge c = 200 1/s
ratio r = c/k = 2.00
passage time tau_4 = 2.500 ms
passage time tau_3 = 5.000 ms
passage time tau_2 = 15.000 ms
passage time tau_1 = 100.000 ms
mean release time T = 122.50 ms
T from 16 bond patterns = 122.50 ms
T from 20000 trajectories = 122.42 ms
standard error of trajectory mean = 0.83 ms
T without condensation = 20.83 ms
time spent with 4 bridges = 27.50 ms
time spent with 3 bridges = 50.00 ms
time spent with 2 bridges = 35.00 ms
time spent with 1 bridges = 10.00 ms
mean re-formations per release = 30.00
mean hydrolyses per release = 34.00
mean re-formations in trajectories = 30.00
table: r, kT, re-formation share F, sensitivity S (no units)
    0.0      2.083    0.000    0.000
    0.1      2.286    0.089    0.094
    0.5      3.344    0.377    0.477
    1.0      5.333    0.609    0.906
    2.0     12.250    0.830    1.510
    5.0     70.000    0.970    2.250
   10.0    379.583    0.995    2.597
r at which F = 1/2: 0.7325
r at which S = 1: 1.1251
r above which T/tau_1 < 1.1: 4.16
r above which T/[c^3/(4k^4)] < 1.1: 45.1
T after halving c = 53.33 ms
T after doubling k = 26.67 ms
silica density (rough input) = 2.20 g/cm3
SiO2 molar mass (input) = 60.08 g/mol
nominal layer thickness d = 0.3566 nm
nominal removal rate d/T = 174.7 nm/min
T with three neighbours = 55.00 ms
T with two neighbours = 25.00 ms
T with last bridge at half rate = 222.50 ms
contact duration, period = 20 us, 2 ms
T with pulsed hydrolysis, contact start = 113.05 ms
barriers E_h, E_c (chosen) = 0.80, 0.70 eV
apparent activation energy at 300 K = 0.951 eV
strong re-formation limit 4E_h-3E_c = 1.10 eV
release rate factor for 10 K rise = 3.253
escape rate at which recapture doubles T = 661.2 1/s
diffusion constant (rough input) = 1.0e-09 m2/s
diffusive escape rate D/d^2 = 7.86e+09 1/s
delay by local recapture = 10.3 ns
static dissolution rate (rough bound) = 0.1 nm/min
static rate / nominal removal rate = 5.7e-04
\end{verbatim}
